# Atom Count in Grain-Boundary Relaxation: Sampling Translation and Plane Density: a numerical check

```python
# Result under test: the lowest-energy structure of a grain boundary may need an
# atom count that joining two whole half crystals cannot supply.
# Model: bcc metal, Finnis-Sinclair energy E = sum V(r) - A sum sqrt(rho).
# Boundary: (001) twist, rotation vectors (p,q) and (p,-q), sigma = p^2+q^2.
# L = cell side, k = atoms removed from one plane, n = (atom count mod sigma)/sigma,
# gamma = (energy - atoms * bulk energy - outer surface energy) / L^2.
# Lengths in angstrom, energies in eV inside the program.
import copy
from functools import lru_cache
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar

TO_J_M2 = const.e * 1e20
SKIN = 0.8
CLAMPED = 4          # outer planes of each grain held in perfect lattice order
# d, A, c, c0, c1, c2, atomic mass
TABLE = {
    "Ta": (4.076980, 2.591061, 4.20, 1.2157373, 0.0271471, -0.1217350, 180.948),
    "W": (4.400224, 1.896373, 3.25, 47.1346499, -33.7665655, 6.2541999, 183.84),
    "Mo": (4.114825, 1.887117, 3.25, 43.4475218, -31.9332978, 6.0804249, 95.95),
}


class Metal:
    def __init__(self, name):
        self.name = name
        (self.d, self.A, self.c, self.c0, self.c1, self.c2, self.mass) = TABLE[name]
        self.reach = max(self.c, self.d) + SKIN
        best = minimize_scalar(self.bulk_energy, bounds=(3.0, 3.5),
                               method="bounded", options={"xatol": 1e-9})
        self.a, self.e = best.x, best.fun

    def functions(self, r):
        u = np.minimum(r - self.c, 0.0)
        w = np.minimum(r - self.d, 0.0)
        poly = self.c0 + r * (self.c1 + r * self.c2)
        v = u * u * poly
        dv = 2 * u * poly + u * u * (self.c1 + 2 * self.c2 * r)
        return v, dv, w * w, 2 * w

    def bulk_energy(self, a):
        r = a * np.array([np.sqrt(3) / 2, 1.0, np.sqrt(2), np.sqrt(11) / 2])
        count = np.array([8, 6, 12, 24])
        v, _, phi, _ = self.functions(r)
        return 0.5 * count @ v - self.A * np.sqrt(count @ phi)


def neighbours(pos, L, reach):
    i, j = np.triu_indices(len(pos), 1)
    near = np.abs(pos[j, 2] - pos[i, 2]) < reach
    i, j = i[near], j[near]
    d = pos[j] - pos[i]
    base = -L * np.round(d[:, :2] / L)
    first, second, shifts = [], [], []
    for mx in (-1, 0, 1):
        for my in (-1, 0, 1):
            s = base + L * np.array([mx, my])
            r2 = (d[:, 0] + s[:, 0])**2 + (d[:, 1] + s[:, 1])**2 + d[:, 2]**2
            ok = r2 < reach**2
            first.append(i[ok])
            second.append(j[ok])
            shifts.append(np.column_stack([s[ok], np.zeros(ok.sum())]))
    return np.concatenate(first), np.concatenate(second), np.concatenate(shifts)


def energy_gradient(m, pos, pairs):
    i, j, s = pairs
    size = len(pos)
    vec = pos[j] - pos[i] + s
    r = np.sqrt(np.einsum("ij,ij->i", vec, vec))
    v, dv, phi, dphi = m.functions(r)
    rho = np.bincount(i, phi, size) + np.bincount(j, phi, size)
    root = np.sqrt(np.maximum(rho, 1e-12))
    slope = -0.5 * m.A / root
    pull = (dv + (slope[i] + slope[j]) * dphi) / r
    grad = np.empty((size, 3))
    for axis in range(3):
        f = pull * vec[:, axis]
        grad[:, axis] = np.bincount(j, f, size) - np.bincount(i, f, size)
    return v.sum() - m.A * root.sum(), grad


def site_energies(m, pos, pairs):
    i, j, s = pairs
    r = np.linalg.norm(pos[j] - pos[i] + s, axis=1)
    v, _, phi, _ = m.functions(r)
    both = np.concatenate([i, j])
    pair_part = 0.5 * np.bincount(both, np.tile(v, 2), len(pos))
    return pair_part - m.A * np.sqrt(np.bincount(both, np.tile(phi, 2), len(pos)))


def rotation(p, q, sign):
    t = -sign * np.arctan2(q, p)
    return np.array([[np.cos(t), -np.sin(t)], [np.sin(t), np.cos(t)]])


def plane_sites(m, p, q, sign, index):
    grid = np.arange(-9, 10)
    pts = np.stack(np.meshgrid(grid, grid), -1).reshape(-1, 2) + 0.5 * (index % 2)
    L = m.a * np.sqrt(p * p + q * q)
    xy = m.a * pts @ rotation(p, q, sign).T
    frac = xy / L
    xy = xy[np.all((frac > -1e-9) & (frac < 1 - 1e-9), axis=1)]
    assert len(xy) == p * p + q * q
    return xy


def bicrystal(m, p, q, shift, z_first, z_second, keep=None, planes=9):
    pos, plane, upper = [], [], []
    for sign in (1, -1):
        for index in range(planes):
            xy = plane_sites(m, p, q, sign, index)
            z = -index * m.a / 2
            if sign == -1:
                xy = xy + shift
                z = z_first if index == 0 else z_second + (index - 1) * m.a / 2
                if index == 0 and keep is not None:
                    xy = xy[keep]
            pos.append(np.column_stack([xy, np.full(len(xy), z)]))
            plane += [index] * len(xy)
            upper += [sign == -1] * len(xy)
    plane = np.array(plane)
    return SimpleNamespace(pos=np.vstack(pos), plane=plane, upper=np.array(upper),
                           free=plane < planes - CLAMPED, planes=planes,
                           p=p, q=q, L=m.a * np.sqrt(p * p + q * q))


def perfect_slab(m, p, q, planes):
    rows = []
    for index in range(planes):
        xy = plane_sites(m, p, q, 1, index)
        rows.append(np.column_stack([xy, np.full(len(xy), index * m.a / 2)]))
    index = np.repeat(np.arange(planes), p * p + q * q)
    free = (index >= CLAMPED) & (index < planes - CLAMPED)
    return SimpleNamespace(pos=np.vstack(rows), free=free,
                           L=m.a * np.sqrt(p * p + q * q))


@lru_cache(maxsize=None)
def outer_surfaces(m, p, q):
    slab = perfect_slab(m, p, q, 18)
    pairs = neighbours(slab.pos, slab.L, m.reach)
    return energy_gradient(m, slab.pos, pairs)[0] - len(slab.pos) * m.e


def gamma(m, st):
    e, _ = energy_gradient(m, st.pos, neighbours(st.pos, st.L, m.reach))
    excess = e - len(st.pos) * m.e - outer_surfaces(m, st.p, st.q)
    return excess / st.L**2 * TO_J_M2


def relax(m, st, rounds, maxiter):
    root = np.sqrt(st.upper.sum())
    for _ in range(rounds):
        base = st.pos
        pairs = neighbours(base, st.L, m.reach)

        def place(x):
            new = base.copy()
            new[st.free] += x[:-3].reshape(-1, 3)
            new[st.upper] += x[-3:] / root
            return new

        def objective(x):
            e, g = energy_gradient(m, place(x), pairs)
            g_all = np.concatenate([g[st.free].ravel(), g[st.upper].sum(0) / root])
            return e - len(base) * m.e, g_all

        res = minimize(objective, np.zeros(3 * st.free.sum() + 3), jac=True,
                       method="L-BFGS-B",
                       options={"maxiter": maxiter, "maxcor": 20,
                                "gtol": 1e-4, "ftol": 1e-14})
        st.pos = place(res.x)
        moved = np.linalg.norm(st.pos - base, axis=1).max()
        if moved < SKIN / 2 and res.nit < maxiter:
            break
    return gamma(m, st)


def polish(m, st, rng):
    value = relax(m, st, 8, 400)
    trial = copy.deepcopy(st)
    trial.pos[trial.free] += 0.05 * rng.standard_normal((trial.free.sum(), 3))
    new = relax(m, trial, 8, 400)
    return (new, trial) if new < value else (value, st)


def search(m, p, q, k, starts, rng):
    sigma = p * p + q * q
    net = m.a / np.sqrt(sigma)
    found = []
    for number in range(starts):
        shift = net * (np.array([number % 4, number // 4 % 4]) + 0.5) / 4
        keep = rng.permutation(sigma)[k:]
        z_second = m.a * (0.75 + 0.5 * (1 - k / sigma))
        z_first = 0.75 * m.a if k == 0 else 0.5 * z_second
        st = bicrystal(m, p, q, shift, z_first, z_second, keep)
        size = 0.01 if (k == 0 and number < 16) else 0.25
        near = st.plane <= 1
        st.pos[near] += size * rng.standard_normal((near.sum(), 3))
        found.append((relax(m, st, 2, 40), number, st))
    found.sort(key=lambda item: item[:2])
    plain = None
    if k == 0:
        first = min((f for f in found if f[1] < 16), key=lambda item: item[:2])
        plain = relax(m, copy.deepcopy(first[2]), 8, 400)
    finals = [(relax(m, f[2], 8, 400), f[1], f[2]) for f in found[:2]]
    best = min(finals, key=lambda item: item[:2])
    value, st = polish(m, best[2], rng)
    return SimpleNamespace(value=value, st=st, plain=plain,
                           low=found[0][0], high=found[-1][0])


def thicken(st):
    """Add two perfect planes to the outside of each grain."""
    new = copy.deepcopy(st)
    pick = st.plane >= st.planes - 2
    step = np.zeros((pick.sum(), 3))
    step[:, 2] = np.where(st.upper[pick], 1, -1) * 2 * half_plane(st)
    new.pos = np.vstack([st.pos, st.pos[pick] + step])
    new.plane = np.concatenate([st.plane, st.plane[pick] + 2])
    new.upper = np.concatenate([st.upper, st.upper[pick]])
    new.planes = st.planes + 2
    new.free = new.plane < new.planes - CLAMPED
    return new


def half_plane(st):
    return st.L / np.sqrt(st.p**2 + st.q**2) / 2


def vibration(m, st, temperature):
    """Harmonic free energy of the free atoms and the lowest curvature."""
    pairs = neighbours(st.pos, st.L, m.reach)
    atoms = np.flatnonzero(st.free)
    h = 0.005
    rows = []
    for atom in atoms:
        for axis in range(3):
            side = []
            for s in (1, -1):
                moved = st.pos.copy()
                moved[atom, axis] += s * h
                side.append(energy_gradient(m, moved, pairs)[1][atoms].ravel())
            rows.append((side[0] - side[1]) / (2 * h))
    hess = np.array(rows)
    curv = np.linalg.eigvalsh(0.5 * (hess + hess.T))
    assert curv[0] > 0, "not a local minimum"
    omega = np.sqrt(curv * const.e * 1e20 / (m.mass * const.atomic_mass))
    quantum = const.hbar * omega / const.e
    kt = const.k * temperature / const.e
    return np.sum(quantum / 2 + kt * np.log(-np.expm1(-quantum / kt))), curv[0]


def thickness_excess(m, st):
    height = np.ptp(st.pos[st.plane == st.planes - 1, 2])
    return height + m.a / 2 - len(st.pos) * m.a**3 / 2 / st.L**2


metals = {name: Metal(name) for name in TABLE}

# Basic tests on the first metal: bulk energy, forces, two periodicities.
m = metals["Ta"]
slab = perfect_slab(m, 2, 1, 18)
pairs = neighbours(slab.pos, slab.L, m.reach)
assert np.allclose(site_energies(m, slab.pos, pairs)[slab.free], m.e, atol=1e-8)

rng = np.random.default_rng(5)
shift0 = np.array([0.31, 0.12])
rigid = bicrystal(m, 2, 1, shift0, 0.8 * m.a, 1.3 * m.a)
shaken = rigid.pos + 0.05 * rng.standard_normal(rigid.pos.shape)
pairs = neighbours(shaken, rigid.L, m.reach)
way = rng.standard_normal(shaken.shape)
slope = (energy_gradient(m, shaken + 1e-5 * way, pairs)[0]
         - energy_gradient(m, shaken - 1e-5 * way, pairs)[0]) / 2e-5
exact_slope = np.sum(energy_gradient(m, shaken, pairs)[1] * way)
assert abs(slope - exact_slope) < 1e-4 * max(1, abs(exact_slope))

g_rigid = gamma(m, rigid)
net = m.a / np.sqrt(5)
g_net = gamma(m, bicrystal(m, 2, 1, shift0 + [net, 0], 0.8 * m.a, 1.3 * m.a))
g_half = gamma(m, bicrystal(m, 2, 1, shift0 + [net / 2, 0], 0.8 * m.a, 1.3 * m.a))
assert abs(g_net - g_rigid) < 1e-6 and abs(g_half - g_rigid) > 1e-3

less = copy.deepcopy(rigid)
stay = ~(rigid.upper & (rigid.plane == 0))
less.pos, less.upper = rigid.pos[stay].copy(), rigid.upper[stay]
back = rotation(2, 1, -1) @ np.array([0.5, 0.5]) * m.a
less.pos[less.upper] -= np.array([back[0], back[1], m.a / 2])
g_less = gamma(m, less)
assert abs(g_less - g_rigid) < 1e-6

print(f"Ta rigid trial boundary energy: {g_rigid:.4f} J/m2")
print(f"  same, shifted by one net vector: {g_net:.4f} J/m2")
print(f"  same, shifted by half a net vector: {g_half:.4f} J/m2")
print(f"  same, one whole plane removed and gap closed: {g_less:.4f} J/m2")

# Search over translation and density; every case tried is printed.
winner = None
for name, p, q in (("Ta", 2, 1), ("W", 2, 1), ("Ta", 3, 2)):
    m = metals[name]
    sigma = p * p + q * q
    starts = 20 if sigma == 5 else 8
    rng = np.random.default_rng(11)
    angle = np.degrees(2 * np.arctan2(q, p))
    angle = min(angle, 90 - angle)
    print(f"case {name}, sigma {sigma}, twist angle {angle:.2f} degrees")
    print(f"  lattice constant {m.a / 10:.5f} nm, bulk energy {m.e:.4f} eV/atom")
    print(f"  cell side {m.a * np.sqrt(sigma) / 10:.4f} nm, "
          f"translation net side {m.a / np.sqrt(sigma) / 10:.4f} nm")
    results = {}
    for k in range(0, sigma, 1 if sigma == 5 else 2):
        number = 2 * starts if k == 0 else starts
        out = search(m, p, q, k, number, rng)
        results[k] = out
        print(f"  n={(-k) % sigma}/{sigma}, removed {k}, starts {number}: "
              f"gamma {out.value:.4f} J/m2 "
              f"(short runs {out.low:.3f} to {out.high:.3f} J/m2)")
    print(f"  translation-only search at n=0: {results[0].plain:.4f} J/m2")
    k_best = min(results, key=lambda k: results[k].value)
    gap = results[0].value - results[k_best].value
    print(f"  lowest at removed {k_best}; n=0 lies higher by {gap:.4f} J/m2")
    if gap > 0.02:
        winner = (results[0], results[k_best], k_best)
        break
assert winner is not None, "no density effect found in the cases tried"
fixed, best, k_best = winner
assert k_best != 0 and fixed.plain > best.value

# Tests and properties of the two competing structures.
temperature = 673.15
f_short, _ = vibration(m, perfect_slab(m, p, q, 18), temperature)
f_long, _ = vibration(m, perfect_slab(m, p, q, 20), temperature)
f_atom = (f_long - f_short) / (2 * sigma)
thick, warm = [], []
for label, item in (("best n=0 in this search", fixed), ("best overall", best)):
    st = item.st
    pairs = neighbours(st.pos, st.L, m.reach)
    e0, grad = energy_gradient(m, st.pos, pairs)
    force = max(np.abs(grad[st.free]).max(), np.abs(grad[st.upper].sum(0)).max())
    assert force < 1e-2
    for axis in range(3):
        for s in (0.05, -0.05):
            moved = st.pos.copy()
            moved[st.upper, axis] += s
            assert energy_gradient(m, moved, pairs)[0] > e0
    inner = st.plane < st.planes - 2
    local = np.sum(site_energies(m, st.pos, pairs)[inner] - m.e)
    local *= TO_J_M2 / st.L**2
    assert abs(local - item.value) < 1e-5
    bond = np.linalg.norm(st.pos[pairs[1]] - st.pos[pairs[0]] + pairs[2], axis=1).min()
    assert bond > 0.7 * m.a * np.sqrt(3) / 2
    wide = thicken(st)
    g_wide = relax(m, wide, 8, 400)
    assert abs(g_wide - item.value) < 0.05
    thick.append(g_wide)
    f_gb, curvature = vibration(m, st, temperature)
    f_ex = f_gb - f_short - (st.free.sum() - 10 * sigma) * f_atom
    warm.append(f_ex / st.L**2 * TO_J_M2)
    print(f"{label}: {len(st.pos)} atoms, gamma {item.value:.4f} J/m2, "
          f"from site energies {local:.4f} J/m2")
    print(f"  excess thickness {thickness_excess(m, st) / 10:.4f} nm, "
          f"shortest bond {bond / 10:.4f} nm")
    print(f"  largest residual force {force:.1e} eV/angstrom, "
          f"lowest curvature {curvature:.3f} eV/angstrom2")
    print(f"  gamma with thicker free region {g_wide:.4f} J/m2")
    print(f"  vibrational part at {temperature:.2f} K: {warm[-1]:.4f} J/m2")
assert thick[0] > thick[1]
print(f"bulk nearest-neighbour distance {m.a * np.sqrt(3) / 20:.4f} nm")
print(f"gap per boundary cell {gap * best.st.L**2 / TO_J_M2:.4f} eV")
print(f"gap with thicker free region {thick[0] - thick[1]:.4f} J/m2")
print(f"gap with vibrations at {temperature:.2f} K: "
      f"{gap + warm[0] - warm[1]:.4f} J/m2")

# Same two structures, rescaled and relaxed with other metals' potentials;
# this changes the material as well as the energy model.
for other in TABLE:
    if other == m.name:
        continue
    m2 = metals[other]
    values = []
    for item in (fixed, best):
        st = copy.deepcopy(item.st)
        st.pos = st.pos * (m2.a / m.a)
        st.L = st.L * (m2.a / m.a)
        values.append(polish(m2, st, rng)[0])
    print(f"structures carried over to {other}: n=0 {values[0]:.4f} J/m2, "
          f"other {values[1]:.4f} J/m2, gap {values[0] - values[1]:.4f} J/m2")

print("done: every assertion held")
```

Output:

```
Ta rigid trial boundary energy: 3.1113 J/m2
  same, shifted by one net vector: 3.1113 J/m2
  same, shifted by half a net vector: 3.1037 J/m2
  same, one whole plane removed and gap closed: 3.1113 J/m2
case Ta, sigma 5, twist angle 36.87 degrees
  lattice constant 0.33058 nm, bulk energy -8.1000 eV/atom
  cell side 0.7392 nm, translation net side 0.1478 nm
  n=0/5, removed 0, starts 40: gamma 1.8426 J/m2 (short runs 1.843 to 1.900 J/m2)
  n=4/5, removed 1, starts 20: gamma 1.7386 J/m2 (short runs 1.739 to 2.125 J/m2)
  n=3/5, removed 2, starts 20: gamma 1.7964 J/m2 (short runs 1.796 to 1.981 J/m2)
  n=2/5, removed 3, starts 20: gamma 1.4472 J/m2 (short runs 1.591 to 2.157 J/m2)
  n=1/5, removed 4, starts 20: gamma 1.3731 J/m2 (short runs 1.373 to 1.691 J/m2)
  translation-only search at n=0: 1.8426 J/m2
  lowest at removed 4; n=0 lies higher by 0.4695 J/m2
best n=0 in this search: 90 atoms, gamma 1.8426 J/m2, from site energies 1.8426 J/m2
  excess thickness 0.0020 nm, shortest bond 0.2424 nm
  largest residual force 2.9e-04 eV/angstrom, lowest curvature 0.258 eV/angstrom2
  gamma with thicker free region 1.8425 J/m2
  vibrational part at 673.15 K: -0.0821 J/m2
best overall: 86 atoms, gamma 1.3731 J/m2, from site energies 1.3731 J/m2
  excess thickness 0.0170 nm, shortest bond 0.2671 nm
  largest residual force 1.6e-04 eV/angstrom, lowest curvature 0.306 eV/angstrom2
  gamma with thicker free region 1.3728 J/m2
  vibrational part at 673.15 K: -0.0734 J/m2
bulk nearest-neighbour distance 0.2863 nm
gap per boundary cell 1.6011 eV
gap with thicker free region 0.4697 J/m2
gap with vibrations at 673.15 K: 0.4608 J/m2
structures carried over to W: n=0 2.4979 J/m2, other 1.8905 J/m2, gap 0.6074 J/m2
structures carried over to Mo: n=0 2.0273 J/m2, other 1.5940 J/m2, gap 0.4333 J/m2
done: every assertion held
```
